Photoelectron recoil and the HfO2/Si band offset from mixed x-ray energies

**The problem**

The valence-band offset between an HfO2 film and silicon is to be found from three photoemission spectra. A thick film gives the distance from a film core level to the film's valence edge. Bare silicon gives the distance from Si 2p to the silicon valence edge. A thin film on silicon gives the distance between the two core levels at the interface. The two reference spectra were taken with photons of 1487 eV, called soft here, and the interface spectrum with photons of 6000 eV, called hard.

(a) By how much does free-atom recoil shift the line of a photoelectron that leaves oxygen, or hafnium, with 6 keV of kinetic energy?

(b) What error does recoil cause in the offset if the film core level is O 1s, and if it is Hf 4f? How much of it comes from mixing photon energies?

Rough core binding energies are 530 eV for O 1s, 99 eV for Si 2p and 17 eV for Hf 4f. Binding energies B are counted positive downward from the Fermi level. The offset is D = Bv(film) − Bv(Si) at the interface, where Bv is the binding energy of a valence edge, so D is positive when the film's edge lies deeper.

**A tempting solution**

An atom of mass M that emits an electron of mass m and kinetic energy K recoils with energy (m/M)K. For K = 6000 eV this is 0.206 eV for oxygen and 0.018 eV for hafnium. Since the interface spectrum alone was taken with hard x-rays, it alone carries a recoil worth counting. The film line in it appears too deep by the recoil energy, so the offset is too large by 0.21 eV with O 1s and by 0.02 eV with Hf 4f. One should therefore use Hf 4f and forget about recoil. Had all three spectra been hard, the recoil would have cancelled.

**Where it fails**

The answer to (a) is right, though it still needs a reason why an atom held in a solid should recoil like a free one. The answer to (b) has three faults.

First, 6 keV has changed its meaning from electron energy to photon energy. An O 1s electron released by a 6000 eV photon has only 5470 eV.

Second, the interface spectrum supplies a difference of two lines, and the silicon line recoils too. Silicon is much lighter than hafnium, so with Hf 4f the film line hardly shifts and the larger silicon shift is left almost uncompensated.

Third, each reference contains a valence edge. Electrons at the edge also leave from atoms and also cause recoil. This contribution survives when all photon energies are equal, so an all-hard analysis is not automatically free of error.

**The recoil of a free atom**

Let the atom be at rest, let q be the photon momentum and p the electron momentum. The ion takes the momentum q − p and the kinetic energy

R = |p − q|²/(2M).

Energy conservation reads hν = B + K + R, hence K = hν − B − R. An analysis that ignores recoil computes the apparent binding energy

B_app = hν − K = B + R.

The line appears too deep by R.

To reduce R to a simple form, use the relativistic relation p²c² = K² + 2Kmc², which gives

p²/(2M) = (m/M) K [1 + K/(2mc²)].

With mc² = 511 keV and K = 6 keV the bracket exceeds one by 0.6%. The photon term q²/(2M) equals (m/M)(hν)²/(2mc²), which for O 1s adds another 0.7%. The cross term −p·q/M vanishes when the electron leaves at right angles to the photon beam. To leading order, then,

R = κK, with κ = m/M.

For oxygen κ = 3.429 × 10⁻⁵ and for hafnium κ = 3.07 × 10⁻⁶, so

R(O) = 3.429 × 10⁻⁵ × 6000 eV = 0.206 eV,
R(Hf) = 3.07 × 10⁻⁶ × 6000 eV = 0.018 eV.

For silicon κ = 1.953 × 10⁻⁵ and R = 0.117 eV. Solving the conservation laws without these approximations at 90 degrees gives 0.208, 0.019 and 0.119 eV for O, Hf and Si.

The cross term matters in other geometries. If the electron leaves at 45 degrees to the direction in which the photon travels, the oxygen value falls to 0.184 eV, because the photon supplies part of the forward momentum. The results below are for 90 degrees.

**Why a bound atom shows the same mean shift**

An atom in a solid cannot fly away, and it may seem that the whole crystal should take the momentum at no cost in energy. That does happen in a fraction of the events. In the others phonons are created or absorbed, and the mean energy transfer is fixed by a short argument.

Let H = P²/(2M) + V, where P is the atom's momentum operator along the direction of the momentum transfer, x is its position, and V depends on positions only. Kinetic terms of other coordinates can be added to H without changing what follows. Sudden emission from this atom multiplies the nuclear state by exp(ikx), with ħk the transferred momentum. Since

exp(−ikx) P exp(ikx) = P + ħk,

and V commutes with exp(ikx), the energy operator after emission, referred to the initial state, is

exp(−ikx) H exp(ikx) = H + ħkP/M + ħ²k²/(2M).

In a bound stationary state the mean position is constant, so ⟨P⟩ = M d⟨x⟩/dt = 0. The mean energy transfer is therefore ħ²k²/(2M) = R, whatever the shape of the potential. A calculation for oxygen in a strongly anharmonic, asymmetric well gives a mean transfer of 0.206 eV, equal to the free-atom value.

The core hole may change V to V′. This adds ⟨V′ − V⟩ to the mean, a term that does not depend on k and so belongs to the binding energy.

The bond does affect the line shape. Start from a state with energy E. Because H − E gives zero when it acts on that state, to the right or to the left, the mean square transfer is

⟨(ħkP/M + R)²⟩ = ħ²k²⟨P²⟩/M² + R².

Subtracting R² and using ħ²k² = 2MR leaves the variance 2R⟨P²⟩/M. For a harmonic oscillator of frequency ω at temperature T, half the mean energy is kinetic, so ⟨P²⟩/M = (ħω/2) coth(ħω/2k_BT), with k_B Boltzmann's constant, and

variance = R ħω coth(ħω/2k_BT).

With a rough phonon energy of 60 meV for oxygen at 300 K, the rms width is 0.12 eV. The oxygen line is thus shifted and broadened by comparable amounts.

**The shift of a valence edge**

Take an edge whose intensity rises linearly, I(B) = a(B − Bv) for B > Bv. If emission transfers energy E with probability density f(E), the measured intensity well above the onset is

∫ f(E) a(B − E − Bv) dE = a(B − Bv − R),

because f has unit area and mean R. The extrapolated edge moves by R, whatever the width of f.

In HfO2 both elements can contribute. Let w be the share of the edge slope that comes from oxygen. Adding the two straight lines, with slopes wa and (1 − w)a, gives the zero crossing

Rv = w R(O) + (1 − w) R(Hf).

This assumes that each valence emission can be assigned to one atom, with no interference between sites left in the measured sum. The edge then has the effective ratio κv = wκ(O) + (1 − w)κ(Hf). The value of w depends on the orbitals and on their cross sections at the photon energy used. I take w = 1, an edge from oxygen alone, as the main case and w = 0.5 as a second case. Neither is a measured value. At these photon energies an electron in a Hf 5d orbital is much more likely to be emitted than one in an O 2p orbital, and the more so with hard x-rays. A small admixture of hafnium states can therefore bring w below 0.5, and w = 1 is a limiting case, not an estimate for real HfO2.

**The error in the offset**

At the interface, the film's valence edge is its core level minus the core-to-edge distance from the film reference. The silicon edge follows in the same way. Subtracting the two,

D = [Bc − Bs]_interface − [Bc − Bv]_film + [Bs − Bv]_Si,

where c is the film core level and s is Si 2p. Each bracket belongs to one spectrum, so a constant calibration error in that spectrum drops out.

Let hi, hf and hs be the photon energies of the interface, film and silicon spectra. Replacing every B by its recoil shift gives the error δ, apparent minus true offset:

δ = [κc(hi − Bc) − κs(hi − Bs)]
 − [κc(hf − Bc) − κv(hf − Bvf)]
 + [κs(hs − Bs) − κs(hs − Bvs)].

Here Bvf and Bvs are the edge energies in the film and silicon. The last term uses κs because the silicon edge is emitted by silicon atoms. The terms in Bc cancel, up to κc times a possible level shift between samples, which is negligible. The terms in κsBs cancel likewise, and hs cancels inside the last bracket. What remains is

δ = κc(hi − hf) − κs(hi − Bvs) + κv(hf − Bvf).

The photon energy of the silicon reference has dropped out, because core level and edge there recoil with the same mass. The film reference lacks this property unless its core level and edge are emitted by the same element.

A limit checks the signs. If all the masses were equal, δ would reduce to κ(Bvs − Bvf), about 10⁻⁴ eV or less for the numbers used here, and mixing photon energies would do no harm. The error arises from unequal masses.

**The numbers**

Take Bvf = 3.5 eV and Bvs = 0.5 eV, a model offset of 3.0 eV. In the interface spectrum the hard-photon recoils are 0.188 eV for O 1s, 0.115 eV for Si 2p and 0.018 eV for Hf 4f. In the soft references they are 0.033, 0.027 and 0.005 eV. For w = 1 the soft valence edges shift by 0.051 eV in the film and 0.029 eV in silicon.

With O 1s the three brackets give

δ = (0.188 − 0.115) − (0.033 − 0.051) + (0.027 − 0.029) = +0.09 eV,

and with Hf 4f

δ = (0.018 − 0.115) − (0.005 − 0.051) + (0.027 − 0.029) = −0.05 eV.

The tempting solution gave +0.21 and +0.02 eV. It overstates the first error by more than a factor of two and gets the sign of the second wrong.

How much is due to mixing depends on the analysis taken for comparison. Relative to an all-soft analysis, with w held fixed, only hi changes:

Δ = (κc − κs)(6000 − 1487) eV.

For O 1s this is (3.429 − 1.953) × 10⁻⁵ × 4513 eV = +0.067 eV. For Hf 4f it is (0.307 − 1.953) × 10⁻⁵ × 4513 eV = −0.074 eV. The sign is positive when the film's core emitter is lighter than the substrate atom. The valence-edge weight does not enter.

Relative to an all-hard analysis, again with w held fixed, only the reference energies change. Fixing w is an idealisation in this comparison, because the film reference changes photon energy and in real HfO2 w changes with it. The silicon one has no effect, and

Δ′ = (κc − κv)(6000 − 1487) eV.

For w = 1 this is zero with O 1s and −0.14 eV with Hf 4f. The zero does not mean that the offset is right: the all-hard analysis itself has an error of +0.088 eV, the difference between oxygen and silicon edge recoils. The all-soft analysis has an error of +0.022 eV.

For w = 0.5 the same four quantities read as follows. The mixed analysis errs by +0.065 eV with O 1s and by −0.076 eV with Hf 4f, the all-hard analysis by −0.005 eV and the all-soft one by −0.001 eV. The last two are small because an equal mixture of oxygen and hafnium recoils happens to lie near the silicon value. That is a coincidence of masses and of the chosen w.

In the opposite mixture, with hard references and a soft interface spectrum, the errors for w = 1 are +0.022 eV with O 1s and +0.163 eV with Hf 4f. The heavy core level gives the larger error here, because the recoil of the oxygen edge in the hard film reference has no counterpart in the Hf 4f line. This ranking belongs to w near 1. For w = 0.5 the errors are −0.072 and +0.069 eV. For smaller w, which the cross sections can favour in a hard film reference, O 1s gives the larger error, reaching −0.17 eV against −0.02 eV at w = 0.

The error formula was tested on synthetic line positions computed from the full conservation laws, with a set offset of 3.0 eV and a constant calibration error in each spectrum. Over both core levels, both values of w and the four combinations of photon energies described above, formula and simulated analysis differ by at most 2.1 meV.

**A symptom and a cure**

Evaluating the same data with both film core levels reveals the mixture. The silicon and valence terms are common to the two results, so

δ(O 1s) − δ(Hf 4f) = [κ(O) − κ(Hf)](hi − hf) = 0.14 eV

for a hard interface spectrum and a soft film reference. The difference vanishes when hi = hf. It is a symptom and not a proof, since a chemical change of the film near the interface can also alter the distance between O 1s and Hf 4f.

The cure is to correct every measured kinetic energy before any differences are formed:

K_corrected = K + κK.

This form is for emission at 90 degrees to the photon beam. In other geometries κK should be replaced by the full R = |p − q|²/(2M). At 45 degrees, keeping κK would leave offset errors of up to 0.017 eV in the synthetic cases. The numbers below are again for 90 degrees.

For a core level the emitting atom is known, and so is κ. For the film's edge one needs w. With w known, the largest remaining offset error in the synthetic cases is 2.1 meV, relative to the set offset.

If w is uncertain between 0.5 and 1, the corrected offset is uncertain by

0.5[κ(O) − κ(Hf)](hf − Bvf),

which is 0.023 eV for a soft film reference and 0.094 eV for a hard one. If nothing is known about w, the full range from 0 to 1 doubles both figures. As far as recoil alone is concerned, a soft film reference combined with a corrected hard interface spectrum is therefore less sensitive to w than a wholly hard set. If the shifts are left uncorrected, mixing photon energies changes the error, and whether the error grows or shrinks depends on the core level, on w and on the unmixed analysis taken for comparison.

**What the model leaves out**

The core shifts used above are mean shifts, while a fit may follow the maximum of a peak. With single rough phonon energies of 60, 50 and 20 meV for O, Si and Hf, 300 K and a resolution of 0.25 eV, the maxima at 6 keV electron energy are shifted by 0.191, 0.110 and 0.018 eV. The corresponding means are 0.206, 0.117 and 0.018 eV. The difference between the O and Si shifts thus changes by about 0.007 eV. A real phonon spectrum and a natural line width would alter this small number.

The edge result requires a fit well above the onset. For an oxygen edge under hard x-rays, a fit between 0.3 and 0.8 eV above the unshifted edge places it 0.021 eV too shallow relative to the mean-recoil result. That window still contains the rounded foot of the edge. The figure includes the instrumental broadening, and it assumes a linear edge, which a real density of states follows over a limited range at best.

Electric fields are a larger concern, because hard and soft photoelectrons sample different depths. For escape length λ and film thickness t, the mean emission depth in the film is

∫₀ᵗ z exp(−z/λ) dz / ∫₀ᵗ exp(−z/λ) dz = λ − t/[exp(t/λ) − 1].

With t = 3 nm and rough escape lengths of 2 nm (soft) and 7 nm (hard), the depths are 1.14 and 1.39 nm. A field of 0.5 MV/cm, or 0.05 V/nm, then separates the two mean potentials by 0.013 eV.

In depleted silicon with surface field F and depletion width W, the potential energy changes with depth by F(z − z²/2W) in eV, if F is in V/nm. For exponential escape ⟨z⟩ = λ and ⟨z²⟩ = 2λ², so the mean is F(λ − λ²/W) as long as λ is much smaller than W. For F = 0.1 MV/cm, a doping of 10¹⁷ cm⁻³ and W = 65 nm, escape lengths of 3 and 9 nm give means of 0.029 and 0.078 eV. They differ by 0.049 eV, with a sign set by the direction of band bending.

**Beside a real gate stack**

A few nanometres of HfO2 on silicon is a realistic gate-stack thickness, and a valence offset of roughly 3 eV is of the right size, although 3.0 eV is an input here. Real stacks usually contain a thin silicon oxide layer, which the model omits, and fixed charge and band bending break its assumption of flat potentials. For the fields above, the interface core-level distance then differs between soft and hard photons by 0.04 to 0.06 eV, depending on whether the film and silicon terms oppose or reinforce each other. That is comparable to the recoil error of the mixed Hf 4f analysis. The two fields are independent inputs. With a permittivity of about 20 for HfO2, they can exist together only if roughly 5 or 6 × 10¹² elementary charges per cm² lie between the film and the silicon. The shift relative to flat potentials is a separate quantity and can be larger. Under gate bias the field in the HfO2 can be larger. At 2 MV/cm the film term would grow fourfold, to 0.05 eV, about equal to that recoil error. The gate bias also changes the field in the silicon, so the silicon term would have to be calculated anew. A much higher field is unlikely in a stack with a silicon oxide layer. Without charge between the two oxides, the field in that layer is larger by the ratio of the permittivities, roughly five, and so is already near 10 MV/cm, close to breakdown. Correcting for recoil thus removes an error of 0.05 to 0.09 eV in the mixed analysis with w = 1, and of 0.04 to 0.10 eV over the whole range of w, but it does not bring the offset to that accuracy unless the potentials are also known. The numerical output below lists the separate contributions.

Calculated quantities

```
Photon energies soft, hard: 1487, 6000 eV
Electron rest energy: 510999.0 eV
Reference electron kinetic energy: 6000 eV
O: mass 15.999 u, m/M 3.4288e-05, rough core binding 530 eV
O: recoil at 6 keV electron energy 0.2057 eV, exact at 90 deg 0.2084 eV
O: core recoil, soft and hard photons 0.0328, 0.1876 eV
Si: mass 28.085 u, m/M 1.9533e-05, rough core binding 99 eV
Si: recoil at 6 keV electron energy 0.1172 eV, exact at 90 deg 0.1186 eV
Si: core recoil, soft and hard photons 0.0271, 0.1153 eV
Hf: mass 178.490 u, m/M 3.0734e-06, rough core binding 17 eV
Hf: recoil at 6 keV electron energy 0.0184 eV, exact at 90 deg 0.0187 eV
Hf: core recoil, soft and hard photons 0.0045, 0.0184 eV
O exact recoil at 45 deg: 0.1840 eV
O: rough phonon 60 meV, 300 K rms width 0.1226 eV, peak shift 0.1914 eV
Si: rough phonon 50 meV, 300 K rms width 0.0885 eV, peak shift 0.1095 eV
Hf: rough phonon 20 meV, 300 K rms width 0.0316 eV, peak shift 0.0181 eV
Anharmonic-well mean transfer, O: 0.2057 eV
Resolution FWHM for peak and edge: 0.25 eV
Edge-fit error, window 0.3-0.8 eV: -0.0211 eV
Synthetic true offset: 3.0 eV; edges film, Si: 3.5, 0.5 eV
Offset error O 1s, all soft: w=1 +0.0218, w=0.5 -0.0013 eV
Offset error O 1s, all hard: w=1 +0.0884, w=0.5 -0.0052 eV
Offset error O 1s, soft refs, hard interface: w=1 +0.0884, w=0.5 +0.0653 eV
Offset error O 1s, hard refs, soft interface: w=1 +0.0218, w=0.5 -0.0718 eV
Mixing change O 1s, soft refs and hard interface minus all soft: +0.0666 eV
Offset error Hf 4f, all soft: w=1 +0.0218, w=0.5 -0.0013 eV
Offset error Hf 4f, all hard: w=1 +0.0884, w=0.5 -0.0052 eV
Offset error Hf 4f, soft refs, hard interface: w=1 -0.0524, w=0.5 -0.0756 eV
Offset error Hf 4f, hard refs, soft interface: w=1 +0.1627, w=0.5 +0.0691 eV
Mixing change Hf 4f, soft refs and hard interface minus all soft: -0.0743 eV
O 1s minus Hf 4f mixing change: 0.1409 eV
Largest formula-simulation difference: 2.10 meV
Largest error after recoil correction, w known: 2.12 meV
Edge-weight doubt (w 1 or 0.5), soft, hard refs: 0.0232, 0.0936 eV
Rough oxide: 3 nm, field 0.5 MV/cm, escape lengths 2, 7 nm
Oxide mean depths soft, hard: 1.138, 1.393 nm; potential change 0.0127 eV
Rough Si: field 0.1 MV/cm, doping 1e+17 cm^-3, escape lengths 3, 9 nm
Si depletion width 64.7 nm; soft-hard potential change 0.0489 eV
```
